\section*{Radiative Lifetime of a SiC Colour Centre: Narrow-Band Asymptotics and Local Fields}

\section{Which energy and which field?}

A calculation for a near-infrared colour centre in silicon carbide has delivered a transition dipole, a zero-phonon energy and the strength of the phonon sideband. Before these become a lifetime to compare with a decay measurement, two choices must be made: which photon energy to cube, and which electric field to let act on the centre. The first can be settled by an expansion for a narrow emission band. The second is a choice of physical model, and for the numbers used here it changes the lifetime by up to a factor of 8.5.

Let $|e\rangle$ and $|g\rangle$ be the emitting and final electronic states. The transition dipole is
\begin{equation}
\mathbf d=\langle g|\textstyle\sum_j(-e\mathbf r_j)|e\rangle,\qquad
|\mathbf d|^2=|d_x|^2+|d_y|^2+|d_z|^2 .
\end{equation}
The host is transparent, non-magnetic and unbounded, with an isotropic refractive index $n$; the birefringence of hexagonal SiC is neglected. Coupling to light is weak and of electric-dipole type. The result to be derived is
\begin{equation}
\frac1\tau=\Gamma=\frac{n f^2|\mathbf d|^2\langle E^3\rangle}{3\pi\varepsilon_0\hbar^4c^3},
\label{eq:main}
\end{equation}
where $f$ is the ratio of the field acting on the centre to the macroscopic field, and $\langle E^3\rangle$ is the mean cube of the photon energy over the Franck--Condon distribution. The stated local-field model is an empty spherical cavity; two alternatives are compared with it.

\section{The emission rate at one frequency}

\subsection{The vacuum field of a mode}

The index of a real host depends on frequency, so the energy stored in its polarization must be counted. Represent the host by oscillators with polarization $P$, resonance $\omega_0$ and coupling $\omega_p$:
\begin{equation}
\ddot P+\omega_0^2P=\varepsilon_0\omega_p^2E,\qquad
P=\varepsilon_0\chi E,\qquad
\chi=\frac{\omega_p^2}{\omega_0^2-\omega^2}=n^2-1 .
\end{equation}
Their energy density is $(\dot P^2+\omega_0^2P^2)/(2\varepsilon_0\omega_p^2)$. For $E=E_a\cos\omega t$ its time average is
\begin{equation}
\frac{\varepsilon_0E_a^2}{4}\,\frac{\chi^2(\omega_0^2+\omega^2)}{\omega_p^2}
=\frac{\varepsilon_0E_a^2}{4}\,\frac{\omega_p^2(\omega_0^2+\omega^2)}{(\omega_0^2-\omega^2)^2}
=\frac{\varepsilon_0E_a^2}{4}\,\frac{d(\omega\chi)}{d\omega}.
\end{equation}
The last equality follows by differentiating $\omega\chi$. Several resonances contribute additively. The electric field itself adds $\varepsilon_0E_a^2/4$, and the magnetic field, of amplitude $nE_a/c$, adds $\varepsilon_0n^2E_a^2/4$. The total is
\begin{align}
u&=\frac{\varepsilon_0E_a^2}{4}\left[\frac{d(\omega n^2)}{d\omega}+n^2\right]
=\frac{\varepsilon_0E_a^2}{4}\left[2n^2+2n\omega\frac{dn}{d\omega}\right]\nonumber\\
&=\frac{\varepsilon_0E_a^2}{2}\,n n_g,\qquad n_g=\frac{d(n\omega)}{d\omega}.
\end{align}
Since the time-averaged squared field is $E_a^2/2$, the energy density is $\varepsilon_0nn_g$ times the mean-square field. Each normal mode is a harmonic oscillator, so this ratio also holds for its ground state, whose energy is $\hbar\omega/2$. In a volume $V$,
\begin{equation}
\mathcal E^2=\frac{\hbar\omega}{2\varepsilon_0nn_gV}
\label{eq:field}
\end{equation}
is the vacuum mean-square field of one mode.

\subsection{The golden rule}

The interaction is $-\hat{\mathbf d}\cdot f\hat{\mathbf E}$. Emission into a mode with polarization $\mathbf e$ has a matrix element of magnitude $f\mathcal E|\mathbf d\cdot\mathbf e|$. For each wavevector direction $\hat{\mathbf k}$, the two polarizations give
\begin{equation}
\sum_{\mathbf e}|\mathbf d\cdot\mathbf e|^2
=|\mathbf d|^2-|\mathbf d\cdot\hat{\mathbf k}|^2
\;\longrightarrow\;\frac23|\mathbf d|^2,
\end{equation}
because the average of $\hat k_i\hat k_j$ over directions is $\delta_{ij}/3$. The number of wavevectors in $dk$ is $Vk^2dk/(2\pi^2)$. With $k=n\omega/c$ and $dk/d\omega=n_g/c$, the density per polarization is $Vn^2n_g\omega^2/(2\pi^2c^3)$. Therefore
\begin{align}
\Gamma(\omega)&=\frac{2\pi}{\hbar^2}\,f^2\,\frac{2|\mathbf d|^2}{3}\,
\frac{\hbar\omega}{2\varepsilon_0nn_gV}\,
\frac{Vn^2n_g\omega^2}{2\pi^2c^3}\nonumber\\
&=\frac{n f^2\omega^3|\mathbf d|^2}{3\pi\varepsilon_0\hbar c^3}.
\label{eq:rate}
\end{align}
The group index cancels: slower light has more modes per frequency interval, but each has a weaker vacuum field. This was tested by summing over explicit box modes in a narrow frequency band of a dispersive medium, with $n=2.60$ and $n_g=3.34$ at the band centre. The sum divided by the formula was 0.99994 for a dipole along an axis and 1.00004 for a tilted one. A surviving factor $n_g/n$ would have shifted the ratio by about 30\%.

If one emitting state can reach several final states, their rates add. If several emitting states exchange population much faster than they decay, and so stay in thermal equilibrium with each other, their total rates are averaged with the populations.

\section{Asymptotics of a narrow emission band}

\subsection{The distribution of photon energies}

Let one effective phonon mode have energy $\hbar\Omega$ in both electronic states, with its equilibrium position displaced between them. At low temperature emission starts from the lowest vibrational state $|v\rangle$ of the excited electronic state. In terms of the ladder operators of the final electronic state, the displaced oscillator is $\hbar\Omega(a^\dagger+\sqrt S)(a+\sqrt S)$ plus a constant, where $S$ is the Huang--Rhys factor. Its lowest state obeys $(a+\sqrt S)|v\rangle=0$. Writing $|v\rangle=\sum_m c_m|m\rangle$ gives
\begin{equation}
\sqrt{m+1}\,c_{m+1}=-\sqrt S\,c_m
\quad\Rightarrow\quad
p_m=|c_m|^2=e^{-S}\frac{S^m}{m!}.
\end{equation}
The prefactor follows from normalization. The line with $m$ phonons has energy $E=E_0-m\hbar\Omega$, where $E_0$ is the zero-phonon energy. If $\mathbf d$ does not depend on the nuclear positions, each line has squared dipole $p_m|\mathbf d|^2$. Setting $\omega=E/\hbar$ in (\ref{eq:rate}) and adding the lines gives (\ref{eq:main}), provided that $n$ and $f$ are constant across the band. If they vary, $nf^2$ belongs inside the average.

\subsection{Leading term and first correction}

For this Poisson distribution $\langle m\rangle=S$, $\langle m(m-1)\rangle=S^2$ and $\langle m(m-1)(m-2)\rangle=S^3$. Hence $\langle m^2\rangle=S^2+S$ and $\langle m^3\rangle=S^3+3S^2+S$, so that
\begin{align}
\langle(m-S)^2\rangle&=S^2+S-2S^2+S^2=S,\\
\langle(m-S)^3\rangle&=S^3+3S^2+S-3S(S^2+S)+3S^3-S^3=S.
\end{align}
With the mean energy $\bar E=E_0-S\hbar\Omega$, each line is $E=\bar E-\hbar\Omega(m-S)$. In the cube the linear term averages to zero, leaving
\begin{equation}
\langle E^3\rangle=\bar E^3+3\bar E S(\hbar\Omega)^2-S(\hbar\Omega)^3 .
\label{eq:cube}
\end{equation}
This sum formally includes lines with $E\le0$, which do not emit. Their weight is negligible here: a direct sum over positive energies, with weights from a numerically diagonalized oscillator, passed a test against (\ref{eq:cube}) at a relative tolerance of $10^{-8}$.

The small parameter is the relative width $\beta=\sqrt S\,\hbar\Omega/\bar E$. At fixed $S$,
\begin{equation}
\tau=\bar\tau\left[1-3\beta^2+\frac{\beta^3}{\sqrt S}+O(\beta^4)\right],\qquad
\bar\tau=\frac{3\pi\varepsilon_0\hbar^4c^3}{nf^2|\mathbf d|^2\bar E^3}.
\label{eq:asym}
\end{equation}
The leading term puts all emission at the mean energy. The first correction shortens the lifetime, because the cube is convex for positive energy: lines above the mean gain more rate than lines below it lose.

Expanding about the zero-phonon energy is less efficient. With $\delta=S\hbar\Omega/E_0$, the leading behaviour is $\langle E^3\rangle/E_0^3\approx1-3\delta$. Its correction is linear in the sideband shift, whereas the correction about the mean is quadratic in the width.

\section{The local-field factor}

\subsection{The stated model: an empty cavity}

Place the centre in an empty sphere of radius $a$, much smaller than the wavelength in the host. The mode field is then uniform on the scale of the sphere, and Laplace's equation applies. Let $E_{\rm m}$ be the distant macroscopic field and $F$ the field inside:
\begin{equation}
\phi_{\rm in}=-Fr\cos\theta,\qquad
\phi_{\rm out}=\left(-E_{\rm m}r+\frac{B}{r^2}\right)\cos\theta .
\end{equation}
Continuity of the potential at $r=a$ gives $B/a^3=E_{\rm m}-F$. Continuity of the normal displacement gives
\begin{equation}
F=n^2\left(E_{\rm m}+\frac{2B}{a^3}\right)=3n^2E_{\rm m}-2n^2F,
\qquad
f_{\rm real}=\frac F{E_{\rm m}}=\frac{3n^2}{2n^2+1}.
\end{equation}
The radius drops out in this static limit. A full Maxwell solution for a dipole at the centre of a cavity of radius 0.20 nm gave the rate factor 5.07192, against $nf_{\rm real}^2=5.0720$ from the static formula.

\subsection{The virtual cavity}

Suppose instead that the centre occupies a site in a cubic lattice of point dipoles and leaves the surrounding polarization $P$ unchanged. This requires that the centre have the same polarizability as the host dipole it replaces; a less polarizable centre alters $P$ nearby and feels a different field. Draw an imaginary sphere around the site. The material outside has surface charge density $-P\cos\theta$ on this sphere, where $\theta$ is measured from the polarization. Its field at the centre, along $P$, is
\begin{equation}
\frac1{4\pi\varepsilon_0}\int P\cos^2\theta\,d\Omega_s=\frac{P}{3\varepsilon_0},
\end{equation}
with $d\Omega_s$ the element of solid angle. The dipoles inside contribute a sum proportional to $\sum(3z^2-r^2)/r^5$, which vanishes because $x^2$, $y^2$ and $z^2$ have equal sums in a cubic arrangement. Transverse components vanish by reflection. With $P=\varepsilon_0(n^2-1)E_{\rm m}$,
\begin{equation}
f_{\rm virtual}=1+\frac{n^2-1}{3}=\frac{n^2+2}{3}.
\end{equation}
A direct dipole sum in a long needle gave 0.33302 for the coefficient of $P/\varepsilon_0$, close to $1/3$; the finite needle leaves a small depolarizing field.

The third choice, $f=1$, lets the centre feel the macroscopic field. It is a natural approximation when the transition density spreads over many cells and averages out the microscopic field. The empty cavity idealizes a compact centre from which the host polarization is excluded, and treats the host as a continuum right up to the cavity wall. At atomic distances that is an assumption: the discrete neighbours of a real centre can give a different field. A defect with orbitals on a few neighbouring atoms fits neither picture perfectly.

In each case $\mathbf d$ must match the model. The macroscopic field couples to the product $f\mathbf d$. If a calculation already reports this product as its dipole, $f$ must not be applied again. A dipole that includes the host's screening in another way needs its own conversion, so the definition used in the calculation must be checked.

\subsection{Low and high index}

For small $\chi=n^2-1$,
\begin{equation}
f_{\rm real}=\frac{1+\chi}{1+2\chi/3}=1+\frac\chi3-\frac{2\chi^2}{9}+O(\chi^3),
\qquad f_{\rm virtual}=1+\frac\chi3 .
\end{equation}
The two cavities agree to first order and separate at second order. For large $n$ they differ in their leading power:
\begin{align}
nf_{\rm real}^2&=\frac{9n}{4}\left(1+\frac1{2n^2}\right)^{-2}
=\frac{9n}{4}\left[1-\frac1{n^2}+O(n^{-4})\right],\\
nf_{\rm virtual}^2&=\frac{n^5}{9}\left(1+\frac2{n^2}\right)^2
=\frac{n^5}{9}\left[1+\frac4{n^2}+O(n^{-4})\right].
\end{align}
At $n=2.6$ the first expansion, with its correction, gives 4.98, which is 1.7\% below the full 5.07. The second gives 21.0, which is 5\% below the full 22.2. SiC is therefore closer to the high-index regime, where the models disagree strongly, than to the regime $\chi\ll1$, where they merge.

\section{A worked estimate}

Take the round parameters $|\mathbf d|=5$ D, $E_0=1.20$ eV, $S=3$, $\hbar\Omega=0.040$ eV and $n=2.6$. The index is a rough near-infrared value for SiC; the other parameters describe no particular defect. The dipole corresponds to 1.04 $e$\,\AA.

The mean energy is $\bar E=1.20-3(0.040)=1.08$ eV, and
\begin{equation}
\langle E^3\rangle=1.25971+0.01555-0.00019=1.27507\ {\rm eV}^3 .
\end{equation}
In practical units (\ref{eq:main}) becomes
\begin{equation}
\Gamma=0.16455\ \mu{\rm s}^{-1}\;nf^2
\left(\frac{|\mathbf d|}{\rm D}\right)^2\frac{\langle E^3\rangle}{{\rm eV}^3}.
\end{equation}
For the empty cavity, $f=1.397$ and $nf^2=5.072$, so
\begin{equation}
\Gamma=0.16455\times5.072\times25\times1.27507\ \mu{\rm s}^{-1}
=26.6\ \mu{\rm s}^{-1},\qquad \tau=37.6\ {\rm ns}.
\end{equation}

The expansion (\ref{eq:asym}) can now be judged. Here $3\beta^2=0.01555/1.25971=0.0123$. The leading lifetime is $37.59\times1.27507/1.25971=38.05$ ns, or 1.2\% above the full result. The first correction brings it to $38.05(1-0.0123)=37.58$ ns, against 37.59 ns. Placing all emission at the zero-phonon energy gives 27.7 ns, which is 26\% too short relative to the full result. The linear correction about that energy has $\delta=0.10$ and predicts a cube ratio of 0.70, whereas the full ratio is 0.738. For this band at low temperature the mean energy $\bar E$ is sufficient in practice; the zero-phonon energy is not. Note that $\bar E$ is the mean over the Franck--Condon weights $p_m$. A measured photon spectrum carries the weights $p_mE^3$, so its centroid $\langle E^4\rangle/\langle E^3\rangle\approx\bar E+3S(\hbar\Omega)^2/\bar E=1.093$ eV lies higher, and cubing it gives a lifetime about 2\% too short. Thermal population of the phonon widens the band and enlarges the correction $3\beta^2$.

The local-field models give:
\begin{center}
\begin{tabular}{lccc}
Model & $f$ & $nf^2$ & $\tau$ (ns)\\
No correction & 1.00 & 2.60 & 73.3\\
Empty cavity & 1.40 & 5.07 & 37.6\\
Virtual cavity & 2.92 & 22.17 & 8.6
\end{tabular}
\end{center}
The longest and shortest lifetimes differ by the factor $2.92^2=8.53$. A dipole 10\% larger or smaller changes the empty-cavity lifetime to 31.1 or 46.4 ns, a range of a factor 1.49. Replacing the empty cavity by the virtual one has the same effect as multiplying the dipole by $2.92/1.397=2.09$. The three lifetimes are alternative model predictions, not the limits of a statistical error bar.

The index matters unequally as well. Differentiating $\ln(nf^2)$ gives
\begin{equation}
\frac{d\ln\Gamma}{d\ln n}=1,\qquad
1+\frac4{2n^2+1},\qquad
1+\frac{4n^2}{n^2+2}
\end{equation}
for no correction, the empty cavity and the virtual cavity. The values are 1.00, 1.28 and 4.09. A 1\% index error thus changes the rate by about 1.3\% in the stated model, but by about 4\% in the virtual-cavity model.

\section{Using the estimate against a measurement}

With a nonradiative rate $\Gamma_{\rm nr}$, the excited state decays at $\Gamma+\Gamma_{\rm nr}$. The observed lifetime is $\tau_{\rm obs}=q\tau$, where $q=\Gamma/(\Gamma+\Gamma_{\rm nr})\le1$ is the quantum efficiency. The comparison is therefore one-sided unless $q$ is known. An observed decay faster than 37.6 ns could reflect nonradiative loss, a larger dipole or a stronger local field. An observed decay slower than a predicted radiative lifetime contradicts that combination of dipole, energy, index and local-field model, provided that the centre lies deep enough in the host for the bulk formula to apply, and that the emitting state is not being refilled, either from another state or by reabsorbed light. Even a short-lived dark state can slow the decay if it returns its population to the emitting state.

The bulk formula also fails near a surface or in an optical resonator, where the mode density and field differ from those used here. Strong dependence of the dipole on nuclear position invalidates the single factor $|\mathbf d|^2$. Within the stated assumptions, a useful report gives the lifetime together with the local-field model and says whether the dipole is bare. The numerical output lists the values behind the estimate.

\section*{Numbers as computed}
\begin{verbatim}
Transition dipole: 5.00 D
Same dipole: 1.041 e angstrom
Zero-phonon energy: 1.200 eV
Huang-Rhys factor: 3.0
Phonon energy: 0.040 eV
Refractive index: 2.60
Zero-phonon weight: 0.0498
Mean photon energy: 1.0800 eV
Mean cube of photon energy: 1.275072 eV^3
Cube root of that mean: 1.0844 eV
Mean cube / zero-phonon cube: 0.7379
Prefactor K: 0.16455 us^-1 (for D^2 eV^3)
Vacuum rate, same dipole and band: 5.2454 us^-1
Vacuum lifetime: 190.64 ns
no correction: field factor f = 1.0000
no correction: n f^2 = 2.6000
no correction: rate = 13.638 us^-1
no correction: lifetime = 73.32 ns
no correction: d ln(rate)/d ln(n) = 1.000
real cavity: field factor f = 1.3967
real cavity: n f^2 = 5.0720
real cavity: rate = 26.604 us^-1
real cavity: lifetime = 37.59 ns
real cavity: d ln(rate)/d ln(n) = 1.275
virtual cavity: field factor f = 2.9200
virtual cavity: n f^2 = 22.1686
virtual cavity: rate = 116.283 us^-1
virtual cavity: lifetime = 8.60 ns
virtual cavity: d ln(rate)/d ln(n) = 4.087
Real cavity, all at zero-phonon energy: 27.74 ns
Real cavity, dipole 10% larger: 31.06 ns
Real cavity, dipole 10% smaller: 46.40 ns
Longest/shortest lifetime over models: 8.526
Longest/shortest over dipole range: 1.494
Test medium at unit frequency, n: 2.6000
Test medium at unit frequency, group index: 3.3385
Mode sum / formula, dipole on axis: 0.99994
Mode sum / formula, tilted dipole: 1.00004
Test cavity radius: 0.20 nm
Full-wave cavity factor: 5.07192
Needle lattice sum (ideal 1/3): 0.33302
Independent real-cavity lifetime: 37.588 ns
\end{verbatim}
